\section*{Position and width of the odd multiphoton resonances of a two-level system}

A two-level system with transition frequency $\omega_0$, driven at frequency $\omega$ by a linearly polarised transverse field, has a resonance when an odd multiple $(2p+1)\omega$ lies close to $\omega_0$. This page derives, for $p\ge1$, the position of that resonance to second order in the drive amplitude and its width to lowest order. Floquet's theorem turns the time-dependent problem into an eigenvalue problem on a chain of sites. Two sites of the chain are nearly degenerate, and eliminating all the others leaves a $2\times2$ matrix whose diagonal gives the position and whose off-diagonal element gives the width.

\subsection*{Premises and conventions}

The Hamiltonian is
\begin{equation}\label{eq:H}
H(t)=\frac{\hbar\omega_0}{2}\,\sigma_z+2\hbar b\cos(\omega t)\,\sigma_x .
\end{equation}
The lower state $|g\rangle$ and the upper state $|e\rangle$ obey $\sigma_z|g\rangle=-|g\rangle$ and $\sigma_z|e\rangle=|e\rangle$, and $\sigma_x$ exchanges them. The quantities $\omega_0$, $\omega$ and $b$ are positive angular frequencies. Since $2\cos\omega t=e^{i\omega t}+e^{-i\omega t}$, each of the two exponentials carries the coupling $\hbar b$, and both are kept. We use the abbreviations
\begin{equation}\label{eq:defs}
N=2p+1,\qquad \Delta=N\omega-\omega_0,\qquad \epsilon=\frac{b}{\omega}
\end{equation}
for the photon number, the bare detuning and the drive strength. The derivation rests on three premises.

\begin{enumerate}
\item The state obeys the Schr\"odinger equation with the Hamiltonian \eqref{eq:H}. There is no relaxation, and $\omega_0$, $\omega$ and $b$ are constant in time.
\item The integer $p\ge1$ is fixed. The symbol $O(\cdot)$ refers to $\epsilon\to0$ at fixed $p$, and the constants it hides may depend on $p$.
\item The drive is weak and nearly resonant: $\epsilon\ll1$ and $\Delta=O(\epsilon^2\omega)$. In particular,
\begin{equation}\label{eq:small}
\tfrac12|\Delta|+2b<\omega .
\end{equation}
\end{enumerate}

\subsection*{Step 1: the Floquet equations and the selection rule}

The Hamiltonian is Hermitian and has the period $2\pi/\omega$. By Floquet's theorem the Schr\"odinger equation then has two independent solutions, each a phase factor times a periodic vector. Expanding the periodic vector in a Fourier series gives
\begin{equation}\label{eq:floquet}
|\psi(t)\rangle=e^{-i\lambda t}\sum_{n=-\infty}^{\infty}e^{in\omega t}\bigl(\phi_{g,n}|g\rangle+\phi_{e,n}|e\rangle\bigr),
\end{equation}
where the real number $\hbar\lambda$ is the quasienergy. Replacing $\lambda$ by $\lambda+\omega$ and every $\phi_{\alpha,n}$ by $\phi_{\alpha,n-1}$ leaves $|\psi(t)\rangle$ unchanged, so the quasienergy is defined modulo $\hbar\omega$.

We insert \eqref{eq:floquet} into $i\hbar\,\partial_t|\psi\rangle=H|\psi\rangle$. The time derivative multiplies the $n$th term by $\hbar(\lambda-n\omega)$, and the two exponentials in the cosine raise and lower $n$ by one. Equating the coefficients of $e^{in\omega t}$ yields
\begin{equation}\label{eq:harm}
\begin{aligned}
\lambda\phi_{g,n}&=\bigl(n\omega-\tfrac12\omega_0\bigr)\phi_{g,n}+b\,(\phi_{e,n-1}+\phi_{e,n+1}),\\
\lambda\phi_{e,n}&=\bigl(n\omega+\tfrac12\omega_0\bigr)\phi_{e,n}+b\,(\phi_{g,n-1}+\phi_{g,n+1}).
\end{aligned}
\end{equation}

Every coupling in \eqref{eq:harm} exchanges $g$ and $e$ and changes $n$ by one. The unknowns therefore fall into two sets with no coupling between them. The first contains $g$ with even $n$ and $e$ with odd $n$, and the second contains the rest.

At $b=0$ the components $(g,0)$ and $(e,-m)$ have the same $\lambda$ when $m\omega=\omega_0$, which is the condition for an $m$-photon resonance. For even $m$ they belong to different sets, so no power of $b$ mixes them. For odd $m$ they belong to the same set and can mix. This is the selection rule that singles out the odd resonances. The shift $n\to n+1$ maps one set onto the other without changing $|\psi(t)\rangle$, so it suffices to solve the first.

\subsection*{Step 2: the chain and its symmetry}

We label the first set by a site index $k=-n$, putting $c_k=\phi_{g,-k}$ for even $k$ and $c_k=\phi_{e,-k}$ for odd $k$. The resonant components are then the sites $0$ and $N$. Their unperturbed values of $\lambda$ have the mean $-N\omega/2$, which we take as the origin by defining $x=\lambda+N\omega/2$. Equations \eqref{eq:harm} become
\begin{equation}\label{eq:chain}
x\,c_k=d_kc_k+b\,(c_{k-1}+c_{k+1}),\qquad
d_k=\Bigl(\frac N2-k\Bigr)\omega-(-1)^k\frac{\omega_0}{2}.
\end{equation}
We write this as $xc=Kc$, with $K$ a real symmetric tridiagonal matrix. Substituting $\omega_0=N\omega-\Delta$ gives its diagonal as
\begin{equation}\label{eq:d}
d_k=\begin{cases}-k\omega+\Delta/2, & k\text{ even},\\ (N-k)\omega-\Delta/2, & k\text{ odd}.\end{cases}
\end{equation}
Thus $d_0=\Delta/2$ and $d_N=-\Delta/2$, while every other site has $|d_k|\ge2\omega-|\Delta|/2$.

The off-diagonal part of $K$ is $b$ times the sum of two shift operators, so its norm is at most $2b$. A Hermitian perturbation moves no eigenvalue by more than its norm (Weyl's inequality). Together with \eqref{eq:small}, this shows that two eigenvalues of $K$ satisfy $|x|\le|\Delta|/2+2b<\omega$ and that all the others satisfy $|x|>\omega$. These two eigenvalues describe the resonance.

Because $N$ is odd, \eqref{eq:chain} gives $d_{N-k}=-d_k$. Define the reflection $R$ by $(Rc)_k=(-1)^kc_{N-k}$. The reflection of the index reverses the sign of the diagonal of $K$, and the alternating factor reverses the sign of the coupling between neighbours. Hence
\begin{equation}\label{eq:sym}
RKR^{-1}=-K .
\end{equation}
If $c$ is an eigenvector with eigenvalue $x$, then $Rc$ is one with eigenvalue $-x$. The two resonant eigenvalues can therefore be written as $x=\pm\Omega/2$ with $\Omega\ge0$, and $\hbar\Omega$ is the quasienergy splitting that we have to find.

\subsection*{Step 3: eliminating the nonresonant sites}

Let $K'$ be the matrix $K$ with the rows and columns $0$ and $N$ removed. The removal cuts the chain into three disconnected blocks: a left block $k\le-1$, a middle block $1\le k\le2p$ and a right block $k\ge N+1$. We split $K'=D+bW$, where $D$ is diagonal and $W$ has the entry $1$ between neighbouring sites of a block. With $G^{(0)}=(x-D)^{-1}$, the resolvent is the geometric series
\begin{equation}\label{eq:series}
G(x)=(x-K')^{-1}=G^{(0)}+b\,G^{(0)}WG^{(0)}+b^2G^{(0)}WG^{(0)}WG^{(0)}+\cdots .
\end{equation}
For the resonant eigenvalues, each remaining site has $|x-d_k|\ge2\omega-|\Delta|-2b$. By \eqref{eq:small} this exceeds $2b$, so the series converges.

The element $G_{kl}$ is a sum over walks from $l$ to $k$ inside one block. Each site visited contributes a factor $1/(x-d_k)$ and each step a factor $b$, so every additional step costs one power of $\epsilon$. Elements between different blocks vanish. A walk that returns to its starting point has an even number of steps, so the corrections to a diagonal element proceed in powers of $\epsilon^2$.

In the rows $k\ne0,N$ of \eqref{eq:chain}, the amplitudes $c_0$ and $c_N$ act as sources on their neighbouring sites. Solving these rows gives
\begin{equation}\label{eq:ck}
c_k=b\,(G_{k,-1}+G_{k,1})\,c_0+b\,(G_{k,N-1}+G_{k,N+1})\,c_N .
\end{equation}
We insert this expression for $c_{\pm1}$ and $c_{N\pm1}$ into the rows $0$ and $N$ and obtain
\begin{equation}\label{eq:two}
x\begin{pmatrix}c_0\\c_N\end{pmatrix}
=\begin{pmatrix}\Delta/2+\Sigma_0(x)&V(x)\\V(x)&-\Delta/2+\Sigma_N(x)\end{pmatrix}
\begin{pmatrix}c_0\\c_N\end{pmatrix},
\end{equation}
with the level shifts and the effective coupling
\begin{equation}\label{eq:elements}
\begin{aligned}
\Sigma_0&=b^2\,(G_{-1,-1}+G_{1,1}),\\
\Sigma_N&=b^2\,(G_{N-1,N-1}+G_{N+1,N+1}),\\
V&=b^2\,G_{1,N-1}.
\end{aligned}
\end{equation}
The two off-diagonal elements are equal because $G$ is symmetric. No term has been dropped in reaching \eqref{eq:two}.

The reflection $R$ exchanges the two removed sites, so \eqref{eq:sym} holds for $K'$ as well and implies $RG(x)R^{-1}=-G(-x)$. The diagonal elements of this relation give
\begin{equation}\label{eq:opposite}
\Sigma_N(x)=-\Sigma_0(-x).
\end{equation}
Finally, $G=O(1/\omega)$ and $\Delta=O(\epsilon^2\omega)$ make every entry of the matrix in \eqref{eq:two} at most of order $\epsilon^2\omega$. The resonant eigenvalues therefore obey $x=O(\epsilon^2\omega)$.

\subsection*{Step 4: the level shift}

To lowest order in \eqref{eq:series}, the shift of site $0$ comes from its two neighbours. By \eqref{eq:d} they lie at $d_1=2p\,\omega-\Delta/2$ and $d_{-1}=(2p+2)\omega-\Delta/2$. The premise $p\ge1$ enters here, since it makes site $1$ one of the eliminated sites. Dropping $\Delta$ from these denominators and dropping the walks of two or more steps each changes the shift by $O(\epsilon^4\omega)$. Thus
\begin{equation}\label{eq:shift}
\Sigma_0(0)=-\frac{b^2}{2p\,\omega}-\frac{b^2}{(2p+2)\omega}+O(\epsilon^4\omega)
=-\frac{Nb^2}{2p(p+1)\,\omega}+O(\epsilon^4\omega).
\end{equation}
The lower level is pushed down, and by \eqref{eq:opposite} the upper level is pushed up by the same amount. The difference of the two diagonal entries of \eqref{eq:two} at $x=0$ defines the dressed detuning
\begin{equation}\label{eq:delta}
\delta\equiv\Delta+2\Sigma_0(0)=N\omega-\omega_0-\frac{Nb^2}{p(p+1)\,\omega}+O(\epsilon^4\omega).
\end{equation}
In what follows, $\delta$ means the full expression $\Delta+2\Sigma_0(0)$, with all orders of $b$ included.

\subsection*{Step 5: the effective coupling}

The element $G_{1,N-1}=G_{1,2p}$ is the corner element of the inverse of $x-K_{\mathrm m}$, where $K_{\mathrm m}$ is the middle block, of size $2p\times2p$. We evaluate it by Cramer's rule. Deleting the last row and the first column of $x-K_{\mathrm m}$ leaves a triangular matrix with $2p-1$ diagonal entries $-b$. The cofactor is therefore $(-1)^{2p+1}(-b)^{2p-1}=b^{2p-1}$, and
\begin{equation}\label{eq:Vdet}
V(x)=\frac{b^{2p+1}}{\det(x-K_{\mathrm m})}.
\end{equation}

The leading principal minors $A_k$ of this tridiagonal matrix obey $A_k=(x-d_k)A_{k-1}-b^2A_{k-2}$, with $A_0=1$ and $A_{-1}=0$. Each $x-d_k$ is of order $\omega$, so the second term is of relative order $\epsilon^2$. Setting $x=0$ and $\Delta=0$ in the factors also causes a relative change of order $\epsilon^2$. To this accuracy the determinant is the product of the numbers $-d_k$ at $\Delta=0$.

For $j=1,\dots,p$, the even site $k=2j$ contributes $2j\omega$ and the odd site $k=2j-1$ contributes $-2(p+1-j)\omega$. Both $j$ and $p+1-j$ run through the integers from $1$ to $p$, so
\begin{equation}\label{eq:product}
\prod_{k=1}^{2p}(-d_k)=\prod_{j=1}^{p}(2j\omega)\prod_{j=1}^{p}\bigl[-2(p+1-j)\omega\bigr]=(-1)^p(2\omega)^{2p}(p!)^2 .
\end{equation}
Inserting this into \eqref{eq:Vdet} gives
\begin{equation}\label{eq:u}
V=(-1)^pu\,\bigl[1+O(\epsilon^2)\bigr],\qquad
\boxed{\,u=\frac{b^{2p+1}}{(2\omega)^{2p}\,(p!)^2}\,}
\end{equation}
The coupling contains one factor $b$ for each of the $2p+1$ steps from site $0$ to site $N$ and one frequency denominator for each of the $2p$ sites between them.

\subsection*{Step 6: the avoided crossing and its position}

The matrix in \eqref{eq:two} still depends on the eigenvalue $x$. From $\partial G/\partial x=-G^2$ it follows that the derivatives of the level shifts with respect to $x$ are $O(\epsilon^2)$. With \eqref{eq:opposite} we then have $\Sigma_0(x)=\Sigma_0(0)+O(\epsilon^2|x|)$ and $\Sigma_N(x)=-\Sigma_0(0)+O(\epsilon^2|x|)$. For the vector $a=(c_0,c_N)^{\mathsf T}$, equation \eqref{eq:two} now reads
\begin{equation}\label{eq:M}
x\,a=(M+\mathcal E)\,a,\qquad
M=\begin{pmatrix}\delta/2&(-1)^pu\\(-1)^pu&-\delta/2\end{pmatrix},
\end{equation}
where the remainder $\mathcal E$ has a norm of order $\epsilon^2(|x|+u)$.

The square of $M$ is $\mu^2$ times the unit matrix, with $\mu=\sqrt{\delta^2/4+u^2}$, so $M$ multiplies the length of any vector by $\mu$. Taking lengths on both sides of \eqref{eq:M} gives $|x|=\mu+O(\epsilon^2|x|)+O(\epsilon^2u)$. Since $u\le\mu$, the splitting $\Omega=2|x|$ is
\begin{equation}\label{eq:Omega}
\Omega=\sqrt{\delta^2+4u^2}\;\bigl[1+O(\epsilon^2)\bigr].
\end{equation}
The error is a relative one because the shifts of higher order are contained in $\delta$. Equation \eqref{eq:Omega} therefore resolves the gap even when $u$ is of higher order in $\epsilon$ than the remainder in \eqref{eq:delta}.

We now vary $\omega$ at fixed $\omega_0$ and $b$. Differentiating a denominator in \eqref{eq:series} with respect to $\omega$ brings a factor of order $1/\omega$, so $\partial\delta/\partial\omega=N+O(\epsilon^2)$. The dressed detuning thus rises monotonically through a single zero in the window of premise 3. We call this zero the resonance frequency $\omega_{\mathrm r}$, and in the window
\begin{equation}\label{eq:linear}
\delta=N(\omega-\omega_{\mathrm r})\bigl[1+O(\epsilon^2)\bigr].
\end{equation}
Setting $\delta=0$ in \eqref{eq:delta} gives
\begin{equation}\label{eq:implicit}
N\omega_{\mathrm r}=\omega_0+\frac{Nb^2}{p(p+1)\,\omega_{\mathrm r}}+O(\epsilon^4\omega).
\end{equation}
The second term on the right is already of order $\epsilon^2\omega$, so replacing $1/\omega_{\mathrm r}$ in it by $N/\omega_0$ changes it by $O(\epsilon^4\omega)$. The position of the resonance is
\begin{equation}\label{eq:position}
\boxed{\,(2p+1)\,\omega_{\mathrm r}=\omega_0+\frac{(2p+1)^2\,b^2}{p(p+1)\,\omega_0}+O\!\left(\frac{b^4}{\omega_0^3}\right)}
\end{equation}
The bare detuning at this frequency is of order $\epsilon^2\omega$, as premise 3 requires.

Across the window, $u$ changes by a relative amount of order $\epsilon^2$, so it may be evaluated at $\omega_{\mathrm r}$. By \eqref{eq:Omega} the two quasienergies then form an avoided crossing centred on $\delta=0$, with the smallest separation
\begin{equation}\label{eq:gap}
\boxed{\,\hbar\Omega_{\min}=2\hbar u\,\bigl[1+O(\epsilon^2)\bigr]}
\end{equation}

\subsection*{Step 7: transition probability and line width}

For $a$ of unit length, \eqref{eq:series} and \eqref{eq:ck} bound the sum of the moduli of all nonresonant amplitudes by a geometric series of order $\epsilon$. The two Floquet solutions \eqref{eq:floquet}, with $\lambda=\pm\Omega/2-N\omega/2$, are therefore
\begin{equation}\label{eq:states}
|\psi_\pm(t)\rangle=e^{\mp i\Omega t/2}\Bigl(c_0^\pm e^{iN\omega t/2}|g\rangle+c_N^\pm e^{-iN\omega t/2}|e\rangle\Bigr)+O(\epsilon),
\end{equation}
with a bound on the remainder that does not depend on $t$.

The norm of $\mathcal E$ is of order $\epsilon^2$ relative to the eigenvalue spacing $2\mu$ of $M$. Up to $O(\epsilon^2)$, the vectors $a^\pm$ are thus the eigenvectors of $M$, whose projectors are $\tfrac12(1\pm M/\mu)$. Apart from the phases $e^{\pm iN\omega t/2}$ and terms of order $\epsilon$, the amplitudes of $|g\rangle$ and $|e\rangle$ in any superposition of the solutions \eqref{eq:states} evolve with the matrix
\begin{equation}\label{eq:U}
\sum_\pm e^{\mp i\Omega t/2}\,\frac12\Bigl(1\pm\frac M\mu\Bigr)=\cos\frac{\Omega t}{2}-i\,\frac M\mu\,\sin\frac{\Omega t}{2}.
\end{equation}
For a system in $|g\rangle$ at $t=0$, the probability of finding $|e\rangle$ is the squared modulus of the off-diagonal element:
\begin{equation}\label{eq:P}
P_e(t)=\frac{4u^2}{\delta^2+4u^2}\,\sin^2\frac{\Omega t}{2}+O(\epsilon).
\end{equation}
At $\delta=0$ the population oscillates at the angular frequency $2u$, and to leading order it is first inverted at $t_\pi=\pi/(2u)$.

Averaging over time replaces the squared sine by $1/2$. With \eqref{eq:linear}, the result is the Lorentzian
\begin{equation}\label{eq:line}
\overline{P_e}=\frac12\,\frac{4u^2}{N^2(\omega-\omega_{\mathrm r})^2+4u^2}+O(\epsilon).
\end{equation}
It falls to half its height at $N|\omega-\omega_{\mathrm r}|=2u$, so its full width at half maximum in the drive frequency is
\begin{equation}\label{eq:width}
\Gamma=\frac{4u}{2p+1}.
\end{equation}

The displacement $\omega_{\mathrm r}-\omega_0/N$ is of order $\epsilon^2\omega$, whereas $\Gamma$ is of order $\epsilon^{2p+1}\omega$. The number of line widths by which the resonance is displaced therefore grows as $\epsilon^{1-2p}$ when the drive is weakened. For $p=1$ the remainder in \eqref{eq:position} is smaller than $\Gamma$ by one power of $\epsilon$. For $p\ge2$ the bound on that remainder is of lower order than $\Gamma$, and $\omega_{\mathrm r}$ in \eqref{eq:line} has to be read as the zero of the full $\delta$.

\subsection*{Illustration: three-quantum resonance in optically pumped sodium vapour}

We model the vapour as independent atoms in one ground-state hyperfine level with angular momentum $\hbar\mathbf F$. The model has a linear Zeeman effect, no relaxation, and an assumed gyromagnetic ratio $\gamma/2\pi=7$~kHz/$\mu$T. The numbers below belong to this model. In a static field $B_0$ along $z$ and a radio-frequency field $B_1\cos\omega t$ along $x$, the Hamiltonian is
\begin{equation}\label{eq:spin}
H=\hbar\gamma\,\bigl(B_0F_z+B_1\cos(\omega t)\,F_x\bigr).
\end{equation}
For $\mathbf F=\boldsymbol\sigma/2$ this is \eqref{eq:H} with $\omega_0=\gamma B_0$ and $b=\gamma B_1/4$.

For any $F$, the commutation relations of angular momentum give $d\langle\mathbf F\rangle/dt=\gamma\,\mathbf B(t)\times\langle\mathbf F\rangle$, a linear equation that does not contain the value of $F$. Let the pumping light prepare a mean orientation along $z$ and be switched off at $t=0$. The orientation then evolves in proportion to that of a spin $1/2$ starting in $|g\rangle$:
\begin{equation}\label{eq:orientation}
\frac{\langle F_z\rangle(t)}{\langle F_z\rangle(0)}=1-2P_e(t).
\end{equation}
The resonance is thus a dip in the time-averaged orientation, centred on $\omega_{\mathrm r}$ and of full width $\Gamma$.

For three quanta, $p=1$, the leading terms of \eqref{eq:position}, \eqref{eq:u} and \eqref{eq:width} are
\begin{equation}\label{eq:three}
\omega_{\mathrm r}=\frac{\omega_0}{3}+\frac{3b^2}{2\omega_0},\qquad
u=\frac{b^3}{4\omega_{\mathrm r}^2},\qquad
\Gamma=\frac{4u}{3}.
\end{equation}
Take $B_0=10$~$\mu$T and $B_1=1.5$~$\mu$T. Then $\omega_0/2\pi=70$~kHz and $b/2\pi=2.625$~kHz. At resonance $\epsilon=0.112$, and condition \eqref{eq:small} is met. The formulas give the following values.

\begin{center}
\begin{tabular}{lll}
\hline
Unshifted position & $\omega_0/6\pi$ & 23.3333 kHz\\
Resonance position & $\omega_{\mathrm r}/2\pi$ & 23.4810 kHz\\
Displacement & $(\omega_{\mathrm r}-\omega_0/3)/2\pi$ & 148 Hz\\
Gap at the avoided crossing & $2u/2\pi$ & 16.40 Hz\\
Full width at half maximum & $\Gamma/2\pi$ & 10.9 Hz\\
Time to reverse the orientation & $t_\pi$ & 30.5 ms\\
\hline
\end{tabular}
\end{center}

Numerical diagonalisation of the chain \eqref{eq:chain}, restricted to the sites $-8\le k\le11$, puts the smallest splitting at a drive frequency of 23.4804~kHz and gives it the value 16.44~Hz. The position from \eqref{eq:three} agrees with this to better than a tenth of the line width, and the gap to better than one per cent. In the model vapour the three-quantum dip lies 13.5 of its own widths above one third of the Larmor frequency $\omega_0/2\pi$.